# When adsorption must rise with chemical potential, and when it need not: a program that tests the result

```python
"""
Result under test: at fixed temperature T, and for an adsorbed layer whose own
energies do not depend on the adsorbate potential mu (no interaction across its
outer edge), the equilibrium free energy per area gamma(mu) is concave in mu, so
Gamma = -d(gamma)/d(mu) = <N>/A never falls, and dGamma/dmu = Var(N)/(A kT).
The Gibbs excess Gamma_G = Gamma - rho*t (rho gas density, t layer thickness)
falls wherever rho*t rises faster with mu than Gamma does, which can happen even
in a dilute gas; an exactly solvable counterexample is included.

Symbols: mu in eV, measured from gas at 1 Torr and the same T (except in the
lattice fluid, where exp(mu/kT) is the fugacity); g adsorption free energy per
molecule in eV on that scale; w energy per occupied neighbour pair in eV
(negative = attraction); theta = coverage per site; areas in nm^2.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize_scalar
from scipy.special import logsumexp

K_EV = const.k / const.e
T = 450.0
kT = K_EV * T
SITES = 5.0            # sites per nm^2
g = 0.05               # eV
w = -0.02              # eV
thickness = 0.3        # nm


def occupations(n_sites):
    """All occupation patterns of n_sites sites, one per row."""
    codes = np.arange(2 ** n_sites)
    return ((codes[:, None] >> np.arange(n_sites)) & 1).astype(float)


def gas_density(p_torr, temp=T):
    """Ideal-gas number density in nm^-3."""
    return p_torr * const.torr / (const.k * temp) * 1e-27


def transfer_matrix(mu, width, temp=T, g_ads=g, pair=w):
    """Symmetric row-to-row matrix of a lattice gas on a periodic strip."""
    rows = occupations(width)
    number = rows.sum(axis=1)
    ring_pairs = (rows * np.roll(rows, 1, axis=1)).sum(axis=1)
    row_energy = (g_ads - mu) * number + pair * ring_pairs
    energy = 0.5 * (row_energy[:, None] + row_energy[None, :])
    energy = energy + pair * (rows @ rows.T)
    return np.exp(-energy / (K_EV * temp)), number


def strip(mu, width=8, temp=T, g_ads=g, pair=w):
    """Coverage and free energy per site (eV) of an infinitely long strip."""
    matrix, number = transfer_matrix(mu, width, temp, g_ads, pair)
    last = len(number) - 1
    value, vector = eigh(matrix, subset_by_index=[last, last])
    coverage = np.sum(vector[:, 0] ** 2 * number) / width
    return coverage, -K_EV * temp * np.log(value[0]) / width


def layer_slope(mu, step=1e-4):
    """dGamma/dmu of the strip in nm^-2 eV^-1."""
    return SITES * (strip(mu + step)[0] - strip(mu - step)[0]) / (2 * step)


# --- Fluctuation formula: every state of a 4 x 4 periodic lattice ---------
states = occupations(16).reshape(-1, 4, 4)
n_state = states.sum(axis=(1, 2))
pairs_state = (states * np.roll(states, 1, axis=1)).sum(axis=(1, 2))
pairs_state += (states * np.roll(states, 1, axis=2)).sum(axis=(1, 2))
area = 16 / SITES


def log_weights(mu, pair):
    return -((g - mu) * n_state + pair * pairs_state) / kT


def gamma_enumerated(mu, pair):
    return -kT * logsumexp(log_weights(mu, pair)) / area


worst_first = worst_second = 0.0
h = 2e-4
for pair in (-0.08, w, 0.06):
    for shift in (-0.10, 0.0, 0.07):
        mu = g + 2 * pair + shift
        lw = log_weights(mu, pair)
        prob = np.exp(lw - logsumexp(lw))
        mean = prob @ n_state
        variance = prob @ (n_state - mean) ** 2
        low, mid, high = [gamma_enumerated(mu + s, pair) for s in (-h, 0, h)]
        first = -(high - low) / (2 * h)
        second = -(high - 2 * mid + low) / h ** 2
        worst_first = max(worst_first, abs(first / (mean / area) - 1))
        worst_second = max(worst_second,
                           abs(second / (variance / (area * kT)) - 1))
        assert second > 0
        # the transfer matrix must give the same partition sum
        matrix, _ = transfer_matrix(mu, 4, pair=pair)
        log_trace = np.log(np.trace(np.linalg.matrix_power(matrix, 4)))
        assert abs(log_trace - logsumexp(lw)) < 1e-9
# tolerance set by the truncation error of the finite differences
assert worst_first < 1e-3 and worst_second < 1e-3

# --- Minimum principle with a non-convex layer free energy ----------------
w_strong = -0.08
theta = np.linspace(0, 1, 20001)[1:-1]
f_site = (g * theta + 2 * w_strong * theta ** 2
          + kT * (theta * np.log(theta) + (1 - theta) * np.log(1 - theta)))
assert np.diff(f_site, 2).min() < 0 < np.diff(f_site, 2).max()


def minimise(mu):
    values = f_site - mu * theta
    best = np.argmin(values)
    return theta[best], values[best]


mu_jump = g + 2 * w_strong
scan = np.array([minimise(m) for m in mu_jump + np.linspace(-0.1, 0.1, 202)])
assert np.all(np.diff(scan[:, 0]) >= 0)
assert np.diff(scan[:, 1], 2).max() < 1e-12


def mu_stationary(x):
    return g + 4 * w_strong * x + kT * np.log(x / (1 - x))


theta_low = brentq(lambda x: mu_stationary(x) - mu_jump, 1e-9, 0.1)
theta_high = brentq(lambda x: mu_stationary(x) - mu_jump, 0.9, 1 - 1e-9)
assert abs(minimise(mu_jump - 1e-6)[0] - theta_low) < 1e-4
assert abs(minimise(mu_jump + 1e-6)[0] - theta_high) < 1e-4
unstable_slope = 2e-4 / (mu_stationary(0.5001) - mu_stationary(0.4999))
assert unstable_slope < 0

# --- Gibbs excess that falls: lattice fluid with a bound first layer ------
binding = 0.10         # eV
column = occupations(8)
n_column = column.sum(axis=1)


def column_stats(mu, bound):
    """ln(partition sum), mean and variance of N in one column of sites."""
    lw = (mu * n_column + bound * column[:, 0]) / kT
    log_sum = logsumexp(lw)
    prob = np.exp(lw - log_sum)
    mean = prob @ n_column
    return log_sum, mean, prob @ (n_column - mean) ** 2


def excess(mu):
    return column_stats(mu, binding)[1] - column_stats(mu, 0.0)[1]


peak = minimize_scalar(lambda m: -excess(m), bounds=(-0.3, 0.2),
                       method="bounded", options={"xatol": 1e-9})
assert abs(peak.x + binding / 2) < 1e-5
assert abs(-peak.fun - np.tanh(binding / (4 * kT))) < 1e-9
for m in (-0.12, 0.03):
    numeric = (excess(m + 1e-4) - excess(m - 1e-4)) / 2e-4
    formula = (column_stats(m, binding)[2] - column_stats(m, 0.0)[2]) / kT
    assert abs(numeric - formula) < 1e-3 * abs(formula)
assert excess(0.05) < excess(-0.05)

# --- Worked example --------------------------------------------------------
pressures = [0.01, 0.1, 1.0, 10.0]
table = []
for p in pressures:
    mu = kT * np.log(p)
    cov, free = strip(mu)
    table.append((p, mu, cov, SITES * cov, layer_slope(mu), SITES * free))
table = np.array(table)
assert np.all(np.diff(table[:, 3]) > 0) and np.all(table[:, 4] > 0)
width_error = abs(strip(0.0, width=10)[0] - strip(0.0)[0])
assert width_error < 1e-5

nodes, node_weights = np.polynomial.legendre.leggauss(30)
half = (table[-1, 1] - table[0, 1]) / 2
centre = (table[-1, 1] + table[0, 1]) / 2
integral = half * sum(wt * SITES * strip(centre + half * x)[0]
                      for x, wt in zip(nodes, node_weights))
drop = table[0, 5] - table[-1, 5]
assert abs(integral / drop - 1) < 1e-7
to_mJ_m2 = const.e * 1e18 * 1e3

# --- Size of what the one-layer, ideal-gas, fixed-T model leaves out ------
gas_10 = gas_density(10.0) * thickness
mu_turn = brentq(lambda m: kT * layer_slope(m)
                 - gas_density(np.exp(m / kT)) * thickness,
                 kT * np.log(10.0), kT * np.log(1e4))
p_turn = np.exp(mu_turn / kT)


def one_layer_excess(p):
    return SITES * strip(kT * np.log(p))[0] - gas_density(p) * thickness


assert one_layer_excess(p_turn) > one_layer_excess(0.8 * p_turn)
assert one_layer_excess(p_turn) > one_layer_excess(1.25 * p_turn)

binding_second = 0.10  # eV, rough


def second_layer(p):
    """Amount (nm^-2) and kT*dGamma/dmu (nm^-2) of independent cells."""
    y = gas_density(p) * thickness / SITES * np.exp(binding_second / kT)
    return SITES * y / (1 + y), SITES * y / (1 + y) ** 2


second_term = second_layer(p_turn)[1]
first_term = kT * layer_slope(mu_turn)
gas_two_layers = 2 * thickness * gas_density(p_turn)
assert first_term + second_term > gas_two_layers

virial = -100e-6       # m^3/mol, rough value for ammonia near 450 K
mu_nonideal = virial * 10 * const.torr / const.N_A / const.e
mass = (14.007 + 3 * 1.008) * const.atomic_mass
flux = 0.01 * const.torr / np.sqrt(2 * np.pi * mass * const.k * T) * 1e-18
sticking = 1e-3
fill_time = SITES / (sticking * flux)
enthalpy = -0.70       # eV, rough
entropy = (enthalpy - g) / T
T_warm, p_warm = 460.0, 1.1
g_warm = enthalpy - T_warm * entropy
cov_warm = strip(K_EV * T_warm * np.log(p_warm), temp=T_warm, g_ads=g_warm)[0]
assert cov_warm < table[2, 2]

print(f"temperature {T:.0f} K, kT = {kT:.5f} eV")
print(f"site density {SITES:.1f} nm^-2, layer thickness {thickness:.1f} nm")
print(f"adsorption free energy at 1 Torr {g:.3f} eV, pair energy {w:.3f} eV")
print("4x4 lattice, all states, pair energies -0.08, -0.02, 0.06 eV:")
print(f"  largest relative error, Gamma = <N>/A: {worst_first:.1e}")
print(f"  largest relative error, slope = Var/(A kT): {worst_second:.1e}")
print(f"mean-field layer with pair energy {w_strong:.2f} eV:")
print(f"  jump at mu = {mu_jump:.3f} eV")
print(f"  coverage jumps from {theta_low:.4f} to {theta_high:.4f}")
print(f"  unstable branch, dtheta/dmu at 0.5 = {unstable_slope:.2f} eV^-1")
print(f"lattice fluid, first layer bound by {binding:.2f} eV:")
print(f"  excess per site peaks at mu = {peak.x:.4f} eV")
print(f"  peak excess per site = {-peak.fun:.4f}")
for m in (-0.15, 0.05, 0.15):
    print(f"  excess per site at mu = {m:.2f} eV: {excess(m):.4f}")
print("worked example, infinite strip 8 sites wide:")
print("p (Torr) | mu (eV) | coverage | Gamma (nm^-2) |"
      " dGamma/dmu (nm^-2 eV^-1) | gamma-gamma_clean (meV nm^-2)")
for p, mu, cov, amount, slope, free in table:
    print(f"  {p:6.2f} | {mu:8.4f} | {cov:.5f} | {amount:.4f} |"
          f" {slope:.3f} | {1e3 * free:.3f}")
print(f"coverage change, strip width 8 to 10, at 1 Torr: {width_error:.1e}")
print(f"fall of gamma, 0.01 to 10 Torr: {1e3 * drop:.3f} meV nm^-2")
print(f"  same from integral of Gamma dmu: {1e3 * integral:.3f} meV nm^-2")
print(f"  same fall converted: {drop * to_mJ_m2:.2f} mJ m^-2")
print("neglected effects:")
print(f"  gas subtracted in Gibbs excess at 10 Torr: {gas_10:.2e} nm^-2")
print(f"  gas term / layer term in slope at 10 Torr:"
      f" {gas_10 / (kT * table[-1, 4]):.2e}")
print(f"  one-layer Gibbs excess would peak at {p_turn:.0f} Torr")
print(f"  there, kT*slope of first layer: {first_term:.5f} nm^-2")
print(f"  there, kT*slope of second layer: {second_term:.5f} nm^-2")
print(f"  there, gas term for two layers: {gas_two_layers:.5f} nm^-2")
print(f"  second-layer binding assumed (rough): {binding_second:.2f} eV")
print(f"  second-layer amount at 10 Torr: {second_layer(10.0)[0]:.2e} nm^-2")
print(f"  second virial coefficient (rough): {virial * 1e6:.0f} cm^3/mol")
print(f"  non-ideal shift of mu at 10 Torr: {mu_nonideal:.1e} eV")
print(f"  pressure factor for 0.05 eV error in g: {np.exp(0.05 / kT):.2f}")
print(f"  arrival rate at 0.01 Torr: {flux:.3e} nm^-2 s^-1")
print(f"  time to supply a full layer, sticking {sticking:.0e}:"
      f" {fill_time:.3f} s")
print(f"  adsorption enthalpy assumed (rough): {enthalpy:.2f} eV")
print(f"  g at {T_warm:.0f} K: {g_warm:.4f} eV")
print(f"  coverage at {T:.0f} K, 1.0 Torr: {table[2, 2]:.4f}")
print(f"  coverage at {T_warm:.0f} K, {p_warm:.1f} Torr: {cov_warm:.4f}")
print("finished without a failed check")
```

Output:

```
temperature 450 K, kT = 0.03878 eV
site density 5.0 nm^-2, layer thickness 0.3 nm
adsorption free energy at 1 Torr 0.050 eV, pair energy -0.020 eV
4x4 lattice, all states, pair energies -0.08, -0.02, 0.06 eV:
  largest relative error, Gamma = <N>/A: 5.0e-06
  largest relative error, slope = Var/(A kT): 2.5e-04
mean-field layer with pair energy -0.08 eV:
  jump at mu = -0.110 eV
  coverage jumps from 0.0185 to 0.9815
  unstable branch, dtheta/dmu at 0.5 = -6.06 eV^-1
lattice fluid, first layer bound by 0.10 eV:
  excess per site peaks at mu = -0.0500 eV
  peak excess per site = 0.5681
  excess per site at mu = -0.15 eV: 0.1955
  excess per site at mu = 0.05 eV: 0.1955
  excess per site at mu = 0.15 eV: 0.0189
worked example, infinite strip 8 sites wide:
p (Torr) | mu (eV) | coverage | Gamma (nm^-2) | dGamma/dmu (nm^-2 eV^-1) | gamma-gamma_clean (meV nm^-2)
    0.01 |  -0.1786 | 0.00277 | 0.0138 | 0.358 | -0.535
    0.10 |  -0.0893 | 0.02885 | 0.1443 | 3.892 | -5.467
    1.00 |   0.0000 | 0.38539 | 1.9269 | 54.231 | -65.568
   10.00 |   0.0893 | 0.95016 | 4.7508 | 6.915 | -405.750
coverage change, strip width 8 to 10, at 1 Torr: 3.8e-08
fall of gamma, 0.01 to 10 Torr: 405.215 meV nm^-2
  same from integral of Gamma dmu: 405.215 meV nm^-2
  same fall converted: 64.92 mJ m^-2
neglected effects:
  gas subtracted in Gibbs excess at 10 Torr: 6.44e-05 nm^-2
  gas term / layer term in slope at 10 Torr: 2.40e-04
  one-layer Gibbs excess would peak at 599 Torr
  there, kT*slope of first layer: 0.00386 nm^-2
  there, kT*slope of second layer: 0.04984 nm^-2
  there, gas term for two layers: 0.00772 nm^-2
  second-layer binding assumed (rough): 0.10 eV
  second-layer amount at 10 Torr: 8.48e-04 nm^-2
  second virial coefficient (rough): -100 cm^3/mol
  non-ideal shift of mu at 10 Torr: -1.4e-06 eV
  pressure factor for 0.05 eV error in g: 3.63
  arrival rate at 0.01 Torr: 4.013e+04 nm^-2 s^-1
  time to supply a full layer, sticking 1e-03: 0.125 s
  adsorption enthalpy assumed (rough): -0.70 eV
  g at 460 K: 0.0667 eV
  coverage at 450 K, 1.0 Torr: 0.3854
  coverage at 460 K, 1.1 Torr: 0.2695
finished without a failed check
```
